\section{Inferring the resistance limit of a superjunction}

\subsection*{Model}
A drift region consists of alternating n and p pillars of equal width $w$, length $L\gg w$ and fully ionised doping $N$. The permittivity $\varepsilon$, electron mobility $\mu$ and critical field $E_c$ are taken as constant scalars; $q$ is the elementary charge.

In the blocking state the pillars are fully depleted. Their charges cancel, so a voltage $V$ produces a uniform longitudinal field $E_y=V/L$. The lateral field vanishes on a pillar's midplane by symmetry, and Gauss's law gives its peak value at the wall,
\begin{equation}
E_x=\frac{qNw}{2\varepsilon}. \label{eq:lateral}
\end{equation}
The end zones of the pillars are left out of the model, and breakdown is defined by $E_x^2+E_y^2=E_c^2$.

In the on-state the n pillars conduct over their full width, which is half the area. The specific on-resistance is therefore
\begin{equation}
R=\frac{2L}{q\mu N}=\frac{wV}{\mu\varepsilon E_xE_y}. \label{eq:res}
\end{equation}
At breakdown $2E_xE_y=E_c^2-(E_x-E_y)^2$, so $R$ is least for $E_x=E_y=E_c/\sqrt2$:
\begin{equation}
R_{\min}=\frac{2wV}{\mu\varepsilon E_c^2}. \label{eq:limit}
\end{equation}
At fixed $w$ this limit is linear in the breakdown voltage $V$.

\subsection*{Problem}
The following data, made for this exercise, represent two 4H-SiC structures with $w=5\,\mu$m and $L=50\,\mu$m. The first, doped to $N_1=1.5 \times 10^{16}$ cm$^{-3}$, breaks down at $V_1=12.0$ kV. The second, doped to $2N_1$, breaks down at $V_2=10.4$ kV and has $R_2=2.60$ m$\Omega\,$cm$^2$. The errors are independent, with standard deviations of $1\,\%$ for each voltage and $2\,\%$ for $R_2$; dimensions and dopings are taken as error-free. Find $\varepsilon$, $E_c$, $\mu$ and the limit $R_{\min}$ at $V=10$ kV, with their uncertainties.

\subsection*{Solution}
By Eq.~\eqref{eq:lateral} the lateral fields are $E_1$ and $2E_1$, with $E_1=qN_1w/(2\varepsilon)$. The breakdown conditions $E_1^2+V_1^2/L^2=E_c^2$ and $4E_1^2+V_2^2/L^2=E_c^2$ give
\begin{equation}
E_1^2=\frac{V_1^2-V_2^2}{3L^2},\qquad
E_c^2=\frac{4V_1^2-V_2^2}{3L^2}. \label{eq:fields}
\end{equation}
Equations~\eqref{eq:lateral} and \eqref{eq:res} then yield
\begin{equation}
\varepsilon=\frac{qN_1w}{2E_1},\qquad \mu=\frac{L}{qN_1R_2}. \label{eq:params}
\end{equation}
The model's parameters are $\varepsilon=9.8\,\varepsilon_0$, $E_c=2.50$ MV/cm and $\mu=800$ cm$^2$/(V\,s). Substitution in Eq.~\eqref{eq:limit} eliminates $w$, $L$ and $N_1$:
\begin{equation}
R_{\min}=4\sqrt3\,R_2\,\frac{V\sqrt{V_1^2-V_2^2}}{4V_1^2-V_2^2}.
\end{equation}
At $10$ kV this is $2.31$ m$\Omega\,$cm$^2$, reached with $L=\sqrt2\,V/E_c=56.6\,\mu$m and $N=\sqrt2\,\varepsilon E_c/(qw)=3.8 \times 10^{16}$ cm$^{-3}$.

\subsection*{Propagation of errors}
Let $\delta X$ denote the relative error of $X$, and put $r=V_2^2/V_1^2=0.751$. To first order, logarithmic differentiation of Eqs.~\eqref{eq:fields} and \eqref{eq:params} gives
\begin{equation}
\delta\varepsilon=-\frac{\delta V_1-r\,\delta V_2}{1-r},\qquad
\delta E_c=\frac{4\,\delta V_1-r\,\delta V_2}{4-r},\qquad
\delta\mu=-\delta R_2.
\end{equation}
Independent contributions add in quadrature, giving standard deviations of $5.0\,\%$ for $\varepsilon$, $1.3\,\%$ for $E_c$ and $2\,\%$ for $\mu$. The permittivity is the least well determined, because it rests on the difference $V_1^2-V_2^2$.

From Eq.~\eqref{eq:limit}, $\delta R_{\min}=-\delta\mu-\delta\varepsilon-2\,\delta E_c$, so
\begin{equation}
\delta R_{\min}=\delta R_2+s\,\delta V_1-(1+s)\,\delta V_2,\qquad
s=\frac{7r-4}{(1-r)(4-r)}.
\end{equation}
Here $s=1.56$, and the standard deviation of $R_{\min}$ is $3.6\,\%$, or $0.08$ m$\Omega\,$cm$^2$. Treating the three parameters as independent would give the larger value $6.0\,\%$; in fact each voltage error shifts $\varepsilon$ and $E_c$ in opposite directions, and their effects partly cancel.

The coefficient $s$ vanishes at $r=4/7$, which by Eq.~\eqref{eq:fields} means $2E_1=V_2/L$. If the second structure is itself optimal, the error of $V_1$ thus drops out of $R_{\min}$ to first order.